# The 1:2:3:4 energy ratio of Pekar's strong-coupling polaron: verification in Python

```python
"""Pekar polaron: T : L : |e| : |W| = 1 : 2 : 3 : 4 at a stationary point.
T = kinetic energy, L = energy stored in the lattice, W = carrier-lattice
interaction (negative), e = carrier eigenvalue, total energy E = T + W + L.
Atomic units inside; mass = band mass, coupling = 1/eps_inf - 1/eps_0.
The radial function u(r) = sqrt(4 pi) r psi(r) has unit norm on (0, box).
The self-consistent equation is solved numerically and each energy is
evaluated from its own definition; the scaling law is never imposed.
"""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import minimize

HARTREE = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e10
FIELD_AU = pc["atomic unit of electric field"][0] / 1e8   # MV/cm
K_B = pc["Boltzmann constant in eV/K"][0]


def pair_integral(r, density):
    """Double integral of rho rho / |x-y| from the radial electric field."""
    charge = CubicSpline(r, density).antiderivative()(r)
    integrand = np.zeros_like(r)
    integrand[1:] = (charge[1:] / r[1:]) ** 2
    inside = CubicSpline(r, integrand).integrate(0, r[-1])
    return float(inside + charge[-1] ** 2 / r[-1])


def solve(mass, coupling, box, nodes=0, centre=0.0, points=240):
    """Self-consistent radial state; centre = strength of -centre/r."""
    n = np.arange(1, points)
    h = box / points
    r, k = n * h, n * np.pi / box
    sine = np.sqrt(2 / points) * np.sin(np.pi * np.outer(n, n) / points)
    kinetic = (sine * (k**2 / (2 * mass))) @ sine
    inverse_laplacian = (sine / k**2) @ sine

    def potential(density):
        return (r / box + inverse_laplacian @ (density / r)) / r

    start = (r * np.exp(-8 * r / box)) ** 2
    v = potential(start / (start.sum() * h))
    converged = False
    for _ in range(600):
        ham = kinetic - np.diag(coupling * v + centre / r)
        value, vector = eigh(ham, subset_by_index=[nodes, nodes])
        vec = vector[:, 0]
        v_new = potential(vec**2 / h)
        change = np.max(np.abs(v_new - v)) / np.max(v_new)
        v = 0.3 * v + 0.7 * v_new
        if change < 1e-10:
            converged = True
            break
    assert converged, "self-consistency not reached"
    density = vec**2 / h
    coef = sine @ vec
    full_r = np.concatenate(([0.0], r, [box]))
    full_u = np.concatenate(([0.0], vec / np.sqrt(h), [0.0]))
    return dict(
        r=r, h=h, k=k, box=box, coef=coef, density=density, v=v_new,
        full_r=full_r, full_u=full_u, e=float(value[0]),
        T=float(np.sum(coef**2 * k**2) / (2 * mass)),
        W=float(-coupling * np.sum(density * v_new) * h),
        L=0.5 * coupling * pair_integral(full_r, full_u**2),
        C=float(centre * np.sum(density / r) * h),
        rms=float(np.sqrt(np.sum(density * r**2) * h)))


def ratios(s):
    return np.array([s["L"], -s["e"], -s["W"]]) / s["T"]


# Ground state and one-node state for mass = coupling = 1
unit = solve(1.0, 1.0, 40.0)
excited = solve(1.0, 1.0, 120.0, nodes=1)
for state in (unit, excited):
    assert np.allclose(ratios(state), [2, 3, 4], rtol=5e-4)
inner = excited["full_u"][np.abs(excited["full_u"]) > 1e-5]
assert np.sum(inner[1:] * inner[:-1] < 0) == 1

# Interaction again, by an explicit double sum over spherical shells
shell = unit["density"] * unit["h"]
direct = shell @ (1 / np.maximum.outer(unit["r"], unit["r"])) @ shell
assert abs(direct / -unit["W"] - 1) < 1e-3

# Stretch the state: kinetic energy by gradient, lattice energy by field
fine = np.linspace(0, 40.0, 2001)


def stretched(lam):
    x = lam * fine
    wave = np.sin(np.outer(x, unit["k"])) @ unit["coef"]
    u = np.where(x < 40.0, np.sqrt(2 * lam / 40.0) * wave, 0.0)
    slope = CubicSpline(fine, u).derivative()(fine)
    t = 0.5 * float(CubicSpline(fine, slope**2).integrate(0, 40.0))
    return t, 0.5 * pair_integral(fine, u**2)


t_one, l_one = stretched(1.0)
stretch_energy = {}
for lam in (0.8, 1.3):
    t_lam, l_lam = stretched(lam)
    assert abs(t_lam / t_one / lam**2 - 1) < 1e-4
    assert abs(l_lam / l_one / lam - 1) < 1e-4
    assert t_lam - l_lam > t_one - l_one
    assert abs(l_lam / t_lam - 2) > 0.3      # ratio fails off the optimum
    stretch_energy[lam] = t_lam - l_lam


# Anisotropic mass: Gaussian with independent widths, coupling = 1
def gaussian_parts(masses, widths):
    t = np.sum(1 / (8 * masses * widths**2))
    inverse_r = quad(lambda s: 2 / np.sqrt(np.pi) / np.sqrt(
        np.prod(1 + 4 * s**2 * widths**2)), 0, np.inf, epsabs=1e-11)[0]
    return t, 0.5 * inverse_r


def best_gaussian(masses):
    def energy(p):
        t, l = gaussian_parts(masses, np.exp([p[0], p[0], p[1]]))
        return t - l
    p = minimize(energy, [1.0, 0.8], method="Nelder-Mead",
                 options=dict(xatol=1e-7, fatol=1e-12, maxiter=400)).x
    return gaussian_parts(masses, np.exp([p[0], p[0], p[1]]))


# Example inputs: rough typical values for a heavy hole in HfO2.
# The spacing is that of the cations; holes live mainly on oxygen,
# whose sites lie closer together.
eps_inf, eps_0, mass = 4.5, 20.0, 3.0
phonon_ev, spacing_A, temperature = 0.07, 3.4, 358.0
mass_xy, mass_z = 2.0, 6.75                 # same geometric mean as mass
carrier_density = 1e19                      # per cm3
coupling = 1 / eps_inf - 1 / eps_0
kappa = 1 / coupling
omega, a = phonon_ev / HARTREE, spacing_A / BOHR

t_iso, l_iso = best_gaussian(np.ones(3))
t_ani, l_ani = best_gaussian(np.array([mass_xy, mass_xy, mass_z]) / mass)
assert abs(l_iso / t_iso - 2) < 2e-3 and abs(l_ani / t_ani - 2) < 2e-3
assert t_iso - l_iso > unit["T"] - unit["L"]   # Gaussian is an upper bound
aniso_factor = (t_ani - l_ani) / (t_iso - l_iso)

# Solve the example directly and compare with the scaled unit solution
hole = solve(mass, coupling, 45 * kappa / mass)
total = hole["T"] + hole["W"] + hole["L"]
assert np.allclose(ratios(hole), [2, 3, 4], rtol=5e-4)
assert abs(total / -hole["T"] - 1) < 1e-3
assert abs(hole["T"] / (unit["T"] * mass * coupling**2) - 1) < 1e-5
assert abs(hole["rms"] / (unit["rms"] * kappa / mass) - 1) < 1e-5
vertical = hole["L"] - total                # carrier removed, lattice frozen
assert abs(vertical / -hole["e"] - 1) < 1e-3

# Attractive unit charge, screened by eps_0: the ratio must be lost
bound = solve(mass, coupling, 45 * kappa / mass, centre=1 / eps_0)
# the cusp at the charge limits the grid accuracy, hence 5e-3
assert abs((bound["L"] + bound["C"]) / (2 * bound["T"]) - 1) < 5e-3
assert abs(-bound["e"] / (bound["T"] + bound["L"]) - 1) < 5e-3
assert abs(ratios(bound)[0] - 2) > 0.1


# Quantum lattice: upper bound from displaced phonons moving with the carrier
def phonon_bound(m):
    integral = quad(lambda q: 1 / (omega + q**2 / (2 * m)), 0, np.inf)[0]
    return -coupling * omega / np.pi * integral


alpha = coupling * np.sqrt(mass / (2 * omega))
assert abs(phonon_bound(mass) / (-alpha * omega) - 1) < 1e-6
alpha_cross = 1 / (2 * unit["T"])
mass_cross = 2 * omega * (alpha_cross * kappa) ** 2
assert abs(unit["T"] * mass_cross * coupling**2
           / -phonon_bound(mass_cross) - 1) < 1e-5
radius_cross = unit["rms"] * kappa / mass_cross

# Discrete lattice: nearest-neighbour cubic band with the same mass
overlap_k = np.sum(hole["coef"] ** 2 * np.sinc(hole["k"] * a / np.pi))
t_band = 3 * (1 - overlap_k) / (mass * a**2)
u_of_r = CubicSpline(hole["full_r"], hole["full_u"])
cosines, weights = np.polynomial.legendre.leggauss(48)
r_fine = np.linspace(0, hole["box"], 3001)
shifted = np.sqrt(r_fine[:, None] ** 2 + a**2
                  + 2 * a * r_fine[:, None] * cosines)
u_shifted = u_of_r(np.minimum(shifted, hole["box"])) / shifted
angular = 0.5 * u_shifted @ weights
overlap_x = float(CubicSpline(
    r_fine, r_fine * u_of_r(r_fine) * angular).integrate(0, hole["box"]))
assert abs((1 - overlap_x) / (1 - overlap_k) - 1) < 2e-3

# One-cell state: uniform charge in a sphere of the cell volume.
# The sign of its total energy depends on the spacing: negative for the
# cation spacing used here, positive for the shorter oxygen spacing.
r_cell = a * (3 / (4 * np.pi)) ** (1 / 3)
sphere = quad(lambda x: x**4, 0, 1)[0] + quad(lambda x: x**-2, 1, np.inf)[0]
shells = (np.arange(1000) + 0.5) / 1000
charge = 3 * shells**2 / 1000
assert abs(charge @ (1 / np.maximum.outer(shells, shells)) @ charge
           / sphere - 1) < 1e-3
cell_cost = 3 / (mass * a**2)
cell_energy = cell_cost - 0.5 * coupling * sphere / r_cell

# Field emission from the frozen well, along the field axis
z = np.linspace(hole["r"][0], 400.0, 40001)
well = coupling * np.where(z < hole["r"][-1],
                           CubicSpline(hole["r"], hole["v"])(
                               np.minimum(z, hole["r"][-1])), 1 / z)


def barrier(field_mv_cm):
    u = -well - field_mv_cm / FIELD_AU * z
    start = int(np.argmax(u))
    excess = np.maximum(u - hole["e"], 0)
    action = 2 * np.sum(np.sqrt(2 * mass * excess)) * (z[1] - z[0])
    return (u[start] - hole["e"]) * HARTREE, action


top_1, action_1 = barrier(1.0)
top_3, action_3 = barrier(3.0)
distance_A = carrier_density ** (-1 / 3) * 1e8
repulsion = HARTREE * BOHR / (eps_0 * distance_A)


def show(label, value, unit_name="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit_name}".rstrip())


def show_ratio(label, s):
    x = ratios(s)
    print(f"{label}: 1 : {x[0]:.4f} : {x[1]:.4f} : {x[2]:.4f}")


print("Ratios are T : L : |e| : |W|")
show_ratio("Ground state", unit)
show_ratio("One-node state", excited)
show("T, mass = coupling = 1", unit["T"], "hartree", 6)
show("T of one-node state, same units", excited["T"], "hartree", 6)
show("rms radius, mass = coupling = 1", unit["rms"], "bohr")
show("E unstretched", t_one - l_one, "hartree", 6)
show("E at stretch factor 0.8", stretch_energy[0.8], "hartree", 6)
show("E at stretch factor 1.3", stretch_energy[1.3], "hartree", 6)
print("Example: heavy hole in HfO2, rough inputs")
show("eps_inf", eps_inf, "", 1)
show("eps_0", eps_0, "", 1)
show("Band mass", mass, "electron masses", 2)
show("Phonon energy", phonon_ev, "eV", 3)
show("Cation spacing (oxygen sites are closer)", spacing_A, "angstrom", 1)
show("kappa", kappa)
show("Kinetic energy T", hole["T"] * HARTREE, "eV")
show("Lattice energy L", hole["L"] * HARTREE, "eV")
show("Eigenvalue e", hole["e"] * HARTREE, "eV")
show("Interaction W", hole["W"] * HARTREE, "eV")
show("Total energy E", total * HARTREE, "eV")
show("Removal energy, frozen lattice", vertical * HARTREE, "eV")
show("rms radius", hole["rms"] * BOHR, "angstrom", 3)
print("With an attractive unit charge screened by eps_0")
show_ratio("Ratio", bound)
show("Centre energy C / T", bound["C"] / bound["T"])
show("T", bound["T"] * HARTREE, "eV")
print("Sizes of neglected effects")
show("Coupling constant alpha", alpha, "", 3)
show("Moving-phonon upper bound", phonon_bound(mass) * HARTREE, "eV")
show("alpha where the two bounds cross", alpha_cross, "", 3)
show("Mass needed for that alpha", mass_cross, "electron masses", 2)
show("rms radius at that mass", radius_cross * BOHR, "angstrom", 3)
show("T with cubic band, same state", t_band * HARTREE, "eV")
show("One-cell state, localisation cost", cell_cost * HARTREE, "eV")
show("One-cell total energy, cation spacing", cell_energy * HARTREE, "eV")
print(f"Anisotropic masses: {mass_xy}, {mass_xy}, {mass_z} electron masses")
show("Gaussian L / T, anisotropic", l_ani / t_ani)
show("Gaussian E, anisotropic / isotropic", aniso_factor)
show("Temperature of use", temperature, "K", 0)
show("Thermal energy kT", K_B * temperature, "eV")
print(f"Carrier density: {carrier_density:.0e} per cm3")
show("Mean carrier distance", distance_A, "angstrom", 1)
show("Repulsion at that distance", repulsion, "eV")
show("Barrier top minus e at 1 MV/cm", top_1, "eV")
show("Tunnelling exponent at 1 MV/cm", action_1, "", 2)
show("Barrier top minus e at 3 MV/cm", top_3, "eV")
print("ALL CHECKS PASSED")
```

Output:

```
Ratios are T : L : |e| : |W|
Ground state: 1 : 2.0000 : 3.0000 : 4.0000
One-node state: 1 : 2.0000 : 3.0000 : 4.0000
T, mass = coupling = 1: 0.054256 hartree
T of one-node state, same units: 0.010266 hartree
rms radius, mass = coupling = 1: 4.6352 bohr
E unstretched: -0.054256 hartree
E at stretch factor 0.8: -0.052086 hartree
E at stretch factor 1.3: -0.049373 hartree
Example: heavy hole in HfO2, rough inputs
eps_inf: 4.5
eps_0: 20.0
Band mass: 3.00 electron masses
Phonon energy: 0.070 eV
Cation spacing (oxygen sites are closer): 3.4 angstrom
kappa: 5.8065
Kinetic energy T: 0.1314 eV
Lattice energy L: 0.2627 eV
Eigenvalue e: -0.3941 eV
Interaction W: -0.5255 eV
Total energy E: -0.1314 eV
Removal energy, frozen lattice: 0.3941 eV
rms radius: 4.747 angstrom
With an attractive unit charge screened by eps_0
Ratio: 1 : 1.0701 : 2.0749 : 2.1401
Centre energy C / T: 0.9347
T: 0.4510 eV
Sizes of neglected effects
Coupling constant alpha: 4.159
Moving-phonon upper bound: -0.2911 eV
alpha where the two bounds cross: 9.216
Mass needed for that alpha: 14.73 electron masses
rms radius at that mass: 0.967 angstrom
T with cubic band, same state: 0.1174 eV
One-cell state, localisation cost: 0.6592 eV
One-cell total energy, cation spacing: -0.0463 eV
Anisotropic masses: 2.0, 2.0, 6.75 electron masses
Gaussian L / T, anisotropic: 2.0000
Gaussian E, anisotropic / isotropic: 0.9553
Temperature of use: 358 K
Thermal energy kT: 0.0309 eV
Carrier density: 1e+19 per cm3
Mean carrier distance: 46.4 angstrom
Repulsion at that distance: 0.0155 eV
Barrier top minus e at 1 MV/cm: 0.0792 eV
Tunnelling exponent at 1 MV/cm: 9.18
Barrier top minus e at 3 MV/cm: -0.1507 eV
ALL CHECKS PASSED
```
